**Thickness deficit of ZnO–alumina supercycles**

The program tests the formula Δ = J{D[v_Z/(2c_Z) − v_A/(3c_A)] + (x/c_A)(v_Z − 2v_A/3)} for the thickness missing from one supercycle relative to the rule of mixtures. Here D is the hydroxyl density on ZnO minus that on alumina, v_Z and v_A are the volumes per ZnO and AlO1.5, c_Z and c_A are the surface fractions renewed per cycle, x is the zinc removed per area by one trimethylaluminium dose on pure ZnO, and J is the surface fraction that changes type in each block. It asserts that the formula agrees with a cycle-by-cycle recursion for five pairs of block lengths and three parameter sets; in one set diethylzinc can use only half of the alumina hydroxyls, and D in the zinc term is changed accordingly. It also asserts agreement, within 4 to 5 % of the deficits and gains, with a stochastic simulation of single adsorption, alkane-release and zinc-exchange events for the 4:1 supercycle. Further assertions cover the sign of the hydroxyl part over a range of block lengths, the stoichiometry of the exchange, and a negative exchange energy for small model molecules in Hartree–Fock and MP2 theory. For the 4:1 example the output shows a deficit of 0.0466 nm, or 5.26 %, against 0.0468 nm in the simulation. The aluminium share of the metal atoms rises from 11.1 % to 21.0 %. With renewal set by the number of deposited atoms, the hydroxyl part changes sign and the total deficit almost vanishes.

## Check in Python

```python
"""
Why ZnO/Al2O3 supercycles can be thinner than the rule of mixtures.

Result under test: in the periodic state the thickness deficit is
  J*( D*(vZ/(2 cZ) - vA/(3 cA)) + (x/cA)*(vZ - 2 vA/3) ),
  J = (1-rZ^n)(1-rA^m)/(1-rZ^n rA^m),  r = 1-c.
n, m    ZnO and alumina cycles in one supercycle
D       hydroxyl density on ZnO minus that on alumina, after water
vZ, vA  volume per ZnO and per AlO1.5 formula unit
cZ, cA  fraction of the surface renewed by one cycle of each oxide
x       zinc removed per area by one TMA dose on a pure ZnO surface
Areas are in nm^2, volumes in nm^3 and thicknesses in nm.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf, mp
from pyscf.data import elements

# ---------- model parameters (round values) ----------
BASE = dict(ethyl=5.0, methyl=5.0, hZ=11.0, hA=7.0,
            cZ=0.4, cA=0.6, x=3.0, usable=1.0)
# 'usable' is the share of alumina hydroxyls that diethylzinc can use.
SITES = 11.0            # surface sites per nm^2
RHO_ZNO, RHO_ALUMINA = 5.6, 3.0     # film densities, g/cm^3
TEMPERATURE = 450.0     # K

mass = {s: elements.MASSES[z] for s, z in (("O", 8), ("Al", 13), ("Zn", 30))}
assert 65.0 < mass["Zn"] < 65.8 and 26.9 < mass["Al"] < 27.1
mass_zno = mass["Zn"] + mass["O"]
mass_alo = mass["Al"] + 1.5 * mass["O"]


def unit_volume(molar_mass, density):
    """Volume per formula unit in nm^3; density in g/cm^3."""
    return molar_mass / (density * const.N_A) * 1e21


vZ = unit_volume(mass_zno, RHO_ZNO)
vA = unit_volume(mass_alo, RHO_ALUMINA)


def pure_uptake(p):
    """Metal atoms per nm^2 and cycle in steady growth of each pure oxide."""
    return (p["ethyl"] + p["hZ"]) / 2, (p["methyl"] + p["hA"]) / 3


def closed_form(p, n, m):
    """J, then zinc lost and aluminium gained, each split by cause."""
    a, b = (1 - p["cZ"])**n, (1 - p["cA"])**m
    J = (1 - a) * (1 - b) / (1 - a * b)
    zinc_oh = J * (p["hZ"] - p["usable"] * p["hA"]) / (2 * p["cZ"])
    alum_oh = J * (p["hZ"] - p["hA"]) / (3 * p["cA"])
    zinc_ex = J * p["x"] / p["cA"]
    return J, zinc_oh, alum_oh, zinc_ex, 2 * zinc_ex / 3


def deficit_parts(p, n, m, vol_z=vZ, vol_a=vA):
    _, z1, a1, z2, a2 = closed_form(p, n, m)
    return z1 * vol_z - a1 * vol_a, z2 * vol_z - a2 * vol_a


def recursion(p, n, m, repeats=200):
    """Cycle-by-cycle iteration to the periodic state."""
    y = 0.0
    for _ in range(repeats):
        zinc_steps, zinc_removed, alum = [], 0.0, 0.0
        for _ in range(n):
            h = p["hZ"] * (1 - y) + p["usable"] * p["hA"] * y
            zinc_steps.append((p["ethyl"] + h) / 2)
            y *= 1 - p["cZ"]
        for _ in range(m):
            removed = p["x"] * (1 - y)
            h = p["hZ"] * (1 - y) + p["hA"] * y
            alum += (p["methyl"] + h + 2 * removed) / 3
            zinc_removed += removed
            y = p["cA"] + (1 - p["cA"]) * y
    return zinc_steps, sum(zinc_steps) - zinc_removed, alum


def recursion_deficit(p, n, m):
    w, u = pure_uptake(p)
    _, zinc, alum = recursion(p, n, m)
    return (n * w - zinc) * vZ + (m * u - alum) * vA


# ---------- closed form against recursion, many block lengths ----------
by_atoms = dict(BASE)   # renewal set by deposited atoms per surface site
w_pure, u_pure = pure_uptake(BASE)
by_atoms.update(cZ=w_pure / SITES, cA=u_pure / SITES)
half_usable = dict(BASE, usable=0.5)
for p in (BASE, by_atoms, half_usable):
    for n, m in ((1, 1), (4, 1), (2, 3), (19, 1), (7, 5)):
        assert abs(recursion_deficit(p, n, m)
                   - sum(deficit_parts(p, n, m))) < 1e-10

# Sign of the hydroxyl part does not depend on block lengths.
for p, sign in ((BASE, 1), (by_atoms, -1)):
    only_oh = dict(p, x=0.0)
    for n in range(1, 9):
        for m in range(1, 5):
            assert sign * recursion_deficit(only_oh, n, m) > 0

# Each cause switched off in turn; with both off the deficit vanishes.
no_cause = dict(BASE, hA=BASE["hZ"], x=0.0)
only_exchange = dict(BASE, hA=BASE["hZ"])
assert abs(recursion_deficit(no_cause, 4, 1)) < 1e-12
assert recursion_deficit(only_exchange, 4, 1) > 0

# ---------- stoichiometry of zinc removal from element balance ----------
# columns: Al(CH3)3, ZnO, Al2O3, Zn(CH3)2; rows: Al, Zn, O, CH3
balance = sp.Matrix([[1, 0, 2, 0], [0, 1, 0, 1], [0, 1, 3, 0], [3, 0, 0, 2]])
null = balance.nullspace()
assert len(null) == 1
alum_per_zinc = null[0][0] / null[0][1]
assert alum_per_zinc == sp.Rational(2, 3)

# ---------- stochastic surface with single chemical events ----------
random.seed(5)
rng = np.random.default_rng(5)


def dose(ligands_each, hydroxyls, zinc, cap):
    """Random events until none is possible; returns adsorbed metal atoms."""
    metals = held = 0
    while True:
        events = []
        if held + ligands_each <= cap:
            events.append(0)
        if held >= 1 and hydroxyls > 0:
            events.append(1)
        if held >= 2 and zinc > 0:
            events.append(2)
        if not events:
            return metals
        event = random.choice(events)
        if event == 0:          # precursor adsorbs with all its ligands
            metals += 1
            held += ligands_each
        elif event == 1:        # ligand + OH leaves as alkane
            held -= 1
            hydroxyls -= 1
        else:                   # two methyls carry one zinc away
            held -= 2
            zinc -= 1


def simulate(p, n, m, area=200, supercycles=40, warmup=5):
    is_alumina = np.zeros(int(SITES * area), dtype=bool)
    zinc_total = alum_total = 0
    for s in range(warmup + supercycles):
        zinc = alum = 0
        for kind in "Z" * n + "A" * m:
            y = is_alumina.mean()
            oh = int(round(area * (p["hZ"] * (1 - y) + p["hA"] * y)))
            if kind == "Z":
                zinc += dose(2, oh, 0, int(p["ethyl"] * area))
                is_alumina[rng.random(is_alumina.size) < p["cZ"]] = False
            else:
                exposed = int((~is_alumina).sum())
                removed = int(rng.binomial(exposed, p["x"] / SITES))
                alum += dose(3, oh, removed, int(p["methyl"] * area))
                zinc -= removed
                is_alumina[rng.random(is_alumina.size) < p["cA"]] = True
        if s >= warmup:
            zinc_total += zinc
            alum_total += alum
    return (zinc_total / (supercycles * area),
            alum_total / (supercycles * area))


N, M = 4, 1
J, z_oh, a_oh, z_ex, a_ex = closed_form(BASE, N, M)
zinc_real = N * w_pure - z_oh - z_ex
alum_real = M * u_pure + a_oh + a_ex
mixture = N * w_pure * vZ + M * u_pure * vA
part_oh, part_ex = deficit_parts(BASE, N, M)
deficit = part_oh + part_ex
zinc_sim, alum_sim = simulate(BASE, N, M)
deficit_sim = mixture - zinc_sim * vZ - alum_sim * vA
# Tolerances cover sampling noise of the finite random surface.
assert abs(deficit_sim / deficit - 1) < 0.05
assert abs((N * w_pure - zinc_sim) / (z_oh + z_ex) - 1) < 0.04
assert abs((alum_sim - M * u_pure) / (a_oh + a_ex) - 1) < 0.04

# ---------- driving force of the ligand exchange ----------
# H2Al-CH3 + HZn-OH -> H2Al-OH + HZn-CH3, metal-ligand distance relaxed


def molecule(metal, ligand, d):
    if metal == "Al":
        atoms = [("Al", (0, 0, 0)), ("H", (1.377, 0, -0.795)),
                 ("H", (-1.377, 0, -0.795))]
    else:
        atoms = [("Zn", (0, 0, 0)), ("H", (0, 0, -1.54))]
    if ligand == "OH":
        atoms += [("O", (0, 0, d)), ("H", (0.839, 0, d + 0.446))]
    else:
        atoms.append(("C", (0, 0, d)))
        for k in range(3):
            angle = 2 * np.pi * k / 3
            atoms.append(("H", (1.03 * np.cos(angle),
                                1.03 * np.sin(angle), d + 0.36)))
    return gto.M(atom=atoms, basis="def2-svp", verbose=0)


def hartree_fock(metal, ligand, d):
    mf = scf.RHF(molecule(metal, ligand, d))
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf


def relaxed_energies(metal, ligand, guess):
    shifts = np.array([-0.08, 0.0, 0.08])
    e = [hartree_fock(metal, ligand, guess + s).e_tot for s in shifts]
    curve = np.polyfit(shifts, np.array(e) - e[1], 2)
    best = -curve[1] / (2 * curve[0])
    assert curve[0] > 0 and abs(best) < 0.12
    mf = hartree_fock(metal, ligand, guess + best)
    correlation = mp.MP2(mf).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correlation])


hartree_ev = const.value("Hartree energy in eV")
exchange_energy = hartree_ev * (
    relaxed_energies("Al", "OH", 1.70) + relaxed_energies("Zn", "CH3", 1.96)
    - relaxed_energies("Al", "CH3", 1.97) - relaxed_energies("Zn", "OH", 1.78))
assert np.all(exchange_energy < 0)
kT = const.k * TEMPERATURE / const.e

# ---------- printed numbers ----------
print(f"film densities ZnO, alumina: {RHO_ZNO}, {RHO_ALUMINA} g/cm^3")
print(f"volume per ZnO, per AlO1.5: {vZ:.5f}, {vA:.5f} nm^3")
print(f"ethyl cap, methyl cap: {BASE['ethyl']}, {BASE['methyl']} per nm^2")
print(f"hydroxyls on ZnO, alumina: {BASE['hZ']}, {BASE['hA']} per nm^2")
print(f"renewed fraction cZ, cA: {BASE['cZ']}, {BASE['cA']}")
print(f"zinc removed per dose on pure ZnO, x: {BASE['x']} per nm^2")
print(f"pure uptake Zn, Al: {w_pure:.3f}, {u_pure:.3f} per nm^2 per cycle")
print(f"pure growth ZnO, alumina: {w_pure*vZ:.4f}, {u_pure*vA:.4f} nm/cycle")
print(f"supercycle n, m: {N}, {M};  J = {J:.4f}")
steps = recursion(BASE, N, M)[0]
print("Zn uptake in successive ZnO cycles:",
      ", ".join(f"{s:.3f}" for s in steps), "per nm^2")
print(f"Zn lost by hydroxyl change, by removal: {z_oh:.3f}, {z_ex:.3f} /nm^2")
print(f"Al gained by hydroxyls, by exchange: {a_oh:.3f}, {a_ex:.3f} /nm^2")
print(f"rule-of-mixtures thickness: {mixture:.4f} nm")
print(f"deficit from hydroxyl change: {part_oh:.4f} nm")
print(f"deficit from zinc removal: {part_ex:.4f} nm")
print(f"total deficit: {deficit:.4f} nm = {10*deficit:.3f} angstrom")
print(f"actual thickness: {mixture-deficit:.4f} nm")
print(f"relative deficit: {100*deficit/mixture:.2f} %")
print(f"deficit in stochastic simulation: {deficit_sim:.4f} nm")
ideal_al = M * u_pure / (M * u_pure + N * w_pure)
real_al = alum_real / (alum_real + zinc_real)
print(f"Al/(Al+Zn) by mixtures, actual: {100*ideal_al:.1f}, "
      f"{100*real_al:.1f} %")
for n in (1, 19):
    total = sum(deficit_parts(BASE, n, 1))
    mix = n * w_pure * vZ + u_pure * vA
    print(f"supercycle {n}:1 mixture {mix:.4f} nm, deficit {total:.4f} nm, "
          f"{100*total/mix:.2f} %")
print(f"cA/cZ: example {BASE['cA']/BASE['cZ']:.3f}, "
      f"threshold {2*vA/(3*vZ):.3f}")
print(f"Al admitted per Zn removed: {float(alum_per_zinc):.4f}")
print(f"net volume loss per removed ZnO: {100*(1-2*vA/(3*vZ)):.1f} %")
print(f"net mass loss per removed ZnO: "
      f"{100*(1-2*mass_alo/(3*mass_zno)):.1f} %")
rho_limit = RHO_ALUMINA * 2 * vA / (3 * vZ)
print(f"alumina density where exchange stops thinning: {rho_limit:.2f} g/cm^3")
print(f"exchange energy HF/def2-SVP: {exchange_energy[0]:.3f} eV")
print(f"exchange energy MP2/def2-SVP: {exchange_energy[1]:.3f} eV")
print(f"kT at {TEMPERATURE:.0f} K: {kT:.4f} eV")
print("Neglected effects, 4:1 supercycle:")
print(f" deficit if half of alumina OH usable by diethylzinc: "
      f"{sum(deficit_parts(half_usable, N, M)):.4f} nm")
print(f" deficit if no Al refills removed Zn: {deficit + a_ex*vA:.4f} nm")
vA_light = unit_volume(mass_alo, 2.8)
print(f" deficit at alumina density 2.8 g/cm^3: "
      f"{sum(deficit_parts(BASE, N, M, vZ, vA_light)):.4f} nm")
print(f" thickness change for 1 % excess volume: "
      f"{0.01*(mixture-deficit):.4f} nm")
oh_alt, ex_alt = deficit_parts(by_atoms, N, M)
print(f" renewal by deposited atoms: cZ {by_atoms['cZ']:.3f}, "
      f"cA {by_atoms['cA']:.3f}")
print(f"  hydroxyl part {oh_alt:.4f} nm, removal part {ex_alt:.4f} nm, "
      f"total {oh_alt+ex_alt:.4f} nm")
print("all tests passed")
```

Output:

```
film densities ZnO, alumina: 5.6, 3.0 g/cm^3
volume per ZnO, per AlO1.5: 0.02413, 0.02822 nm^3
ethyl cap, methyl cap: 5.0, 5.0 per nm^2
hydroxyls on ZnO, alumina: 11.0, 7.0 per nm^2
renewed fraction cZ, cA: 0.4, 0.6
zinc removed per dose on pure ZnO, x: 3.0 per nm^2
pure uptake Zn, Al: 8.000, 4.000 per nm^2 per cycle
pure growth ZnO, alumina: 0.1930, 0.1129 nm/cycle
supercycle n, m: 4, 1;  J = 0.5508
Zn uptake in successive ZnO cycles: 6.734, 7.241, 7.544, 7.727 per nm^2
Zn lost by hydroxyl change, by removal: 2.754, 2.754 /nm^2
Al gained by hydroxyls, by exchange: 1.224, 1.836 /nm^2
rule-of-mixtures thickness: 0.8851 nm
deficit from hydroxyl change: 0.0319 nm
deficit from zinc removal: 0.0146 nm
total deficit: 0.0466 nm = 0.466 angstrom
actual thickness: 0.8385 nm
relative deficit: 5.26 %
deficit in stochastic simulation: 0.0468 nm
Al/(Al+Zn) by mixtures, actual: 11.1, 21.0 %
supercycle 1:1 mixture 0.3059 nm, deficit 0.0267 nm, 8.73 %
supercycle 19:1 mixture 3.7808 nm, deficit 0.0507 nm, 1.34 %
cA/cZ: example 1.500, threshold 0.780
Al admitted per Zn removed: 0.6667
net volume loss per removed ZnO: 22.0 %
net mass loss per removed ZnO: 58.2 %
alumina density where exchange stops thinning: 2.34 g/cm^3
exchange energy HF/def2-SVP: -0.844 eV
exchange energy MP2/def2-SVP: -0.961 eV
kT at 450 K: 0.0388 eV
Neglected effects, 4:1 supercycle:
 deficit if half of alumina OH usable by diethylzinc: 0.1047 nm
 deficit if no Al refills removed Zn: 0.0984 nm
 deficit at alumina density 2.8 g/cm^3: 0.0404 nm
 thickness change for 1 % excess volume: 0.0084 nm
 renewal by deposited atoms: cZ 0.727, cA 0.364
  hydroxyl part -0.0135 nm, removal part 0.0159 nm, total 0.0025 nm
all tests passed
```
